# Ionic Hopping and Oxide Film Growth at Fixed Film Potential: verification in Python

```python
"""Ionic hopping growth of an oxide film at fixed film potential.

Result under test: dX/dt = 2 v sinh(X1/X), with X1 = z V a/(2 kB T).
Thin films (X << X1) grow by a nearly inverse logarithmic law,
thick films (X >> X1) by the parabolic law X^2 ~ 4 v X1 t.
X: thickness, a: hop length, z: ion charge number, V: potential drop,
W: zero-field barrier, nu: attempt frequency, k0 = nu exp(-W/kB T),
v = (oxide volume per ion) * (effective ions per area) * k0.
Units in the program: eV, angstrom, second.
"""
import numpy as np
from scipy import constants as const
from scipy.integrate import quad, solve_ivp
from scipy.optimize import brentq
from scipy.special import expn

charge_number = 2
potential = 1.0            # volt
hop_length = 3.0           # angstrom
barrier = 1.0              # eV
attempt_frequency = 1.0e13  # 1/s
temperature = 400.0        # K
volume_times_density = 0.03  # angstrom

kT = const.k / const.e * temperature
k0 = attempt_frequency * np.exp(-barrier / kT)
phi = charge_number * potential / kT
X1 = phi * hop_length / 2
v = volume_times_density * k0


def hop_rates(energy_drop, hops):
    """Boltzmann rates over barriers shifted by half the drop per hop."""
    half_step = energy_drop / hops / 2
    forward = attempt_frequency * np.exp(-(barrier - half_step) / kT)
    backward = attempt_frequency * np.exp(-(barrier + half_step) / kT)
    return forward, backward


def chain_current(energy_drop, hops, inner, outer):
    """Steady current and profile from the plane-by-plane balance."""
    forward, backward = hop_rates(energy_drop, hops)
    f, b = forward / k0, backward / k0
    size = hops - 1
    matrix = (np.diag(np.full(size, f + b))
              - np.diag(np.full(size - 1, f), -1)
              - np.diag(np.full(size - 1, b), 1))
    source = np.zeros(size)
    source[0] += f * inner
    source[-1] += b * outer
    profile = np.linalg.solve(matrix, source)
    return k0 * (f * inner - b * profile[0]), profile


def effective_density(reduced_drop, inner, outer):
    decay = np.exp(-reduced_drop)
    return (inner - outer * decay) / (1 - decay)


def growth_time(thickness):
    """Series solution, clock extrapolated to zero thickness."""
    odd = 2 * np.arange(5000) + 1
    return thickness / v * np.sum(expn(2, odd * X1 / thickness))


def local_exponent(time_function, thickness, h=1e-4):
    """d ln X / d ln t by central difference."""
    later = time_function(thickness * np.exp(h))
    earlier = time_function(thickness * np.exp(-h))
    return 2 * h / np.log(later / earlier)


# Steady hopping current, with and without a concentration difference
for test_phi in (0.5, 6.0):
    for hops in (5, 30, 120):
        for outer in (0.0, 0.4, 1.0):
            current, profile = chain_current(test_phi * kT, hops, 1.0, outer)
            density = effective_density(test_phi, 1.0, outer)
            formula = 2 * k0 * density * np.sinh(test_phi / (2 * hops))
            assert abs(current / formula - 1) < 1e-8
            if outer == 1.0:
                assert np.max(np.abs(profile - 1)) < 1e-9

# Weak-field expansion: leading current and size of its first correction
test_phi, hops = 6.0, 30
weak_u = test_phi / (2 * hops)
current, _ = chain_current(test_phi * kT, hops, 1.0, 0.4)
linear = k0 * effective_density(test_phi, 1.0, 0.4) * test_phi / hops
weak_excess = current / linear - 1
assert abs(weak_excess / (weak_u**2 / 6) - 1) < 0.01

# Doubling the thickness: fixed potential, fixed field, zero potential
fixed_V_ratio = (chain_current(6 * kT, 200, 1.0, 0.4)[0]
                 / chain_current(6 * kT, 100, 1.0, 0.4)[0])
fixed_F_ratio = (chain_current(40 * kT, 200, 1.0, 0.4)[0]
                 / chain_current(20 * kT, 100, 1.0, 0.4)[0])
assert abs(fixed_V_ratio - 0.5) < 1e-3
assert abs(fixed_F_ratio - 1) < 1e-6
for hops in (20, 40):
    current, _ = chain_current(0.0, hops, 1.0, 0.4)
    assert abs(current * hops / (0.6 * k0) - 1) < 1e-8

# Direct time integration of forward-minus-backward growth
thicknesses = np.array([10, 15, 20, 30, 50, 100, 200, 500, 1000, 2000.])
times = np.array([growth_time(x) for x in thicknesses])


def growth_rate(_, x):
    forward, backward = hop_rates(charge_number * potential,
                                  x[0] / hop_length)
    return [volume_times_density * (forward - backward)]


elapsed = times - times[0]
solution = solve_ivp(growth_rate, (0, elapsed[-1]), [thicknesses[0]],
                     method="LSODA", t_eval=elapsed, rtol=1e-10, atol=1e-10)
assert solution.success
integration_error = np.max(np.abs(solution.y[0] / thicknesses - 1))
assert integration_error < 1e-6

# Strong-field limit: scaled slope -X1 d(1/X)/d ln t; the next term of
# the asymptotic series is 24/ratio^3, which sets the tolerance
for ratio in (100.0, 200.0):
    slope = ratio * local_exponent(growth_time, X1 / ratio)
    assert abs(slope - (1 - 2 / ratio + 6 / ratio**2)) < 30 / ratio**3

# Thick-film limit: exponent, and the constant that remains of the offset
# from the parabola once its logarithmic term is taken out
exponents = np.array([local_exponent(growth_time, x) for x in thicknesses])
slopes = X1 / thicknesses * exponents
assert abs(exponents[-1] - 0.5) < 0.002


def offset(y):
    return 2 * v * growth_time(y * X1) / X1 - y**2 / 2 + np.log(y) / 6


offset_constant = offset(40.0)
assert abs(offset(20.0) - offset_constant) < 5e-5


# Without backward hops the thick film would grow linearly
def forward_only_time(y):
    return quad(lambda s: np.exp(-1 / s) if s > 0 else 0.0, 0, y,
                epsabs=0, epsrel=1e-11, limit=300)[0]


forward_exponent = local_exponent(forward_only_time, 1e4, h=0.01)
assert abs(forward_exponent - 1) < 0.01

# Range of the linearised rate and quality of an inverse logarithmic line
u_one_percent = brentq(lambda u: u / np.sinh(u) - 0.99, 0.01, 1)
X_one_percent = X1 / u_one_percent
weight = np.log(times[1] / times[0]) / np.log(times[2] / times[0])
line_thickness = 1 / ((1 - weight) / thicknesses[0]
                      + weight / thicknesses[2])
assert abs(line_thickness / thicknesses[1] - 1) < 0.03

parabolic_constant = 4 * v * X1
parabola = np.sqrt(parabolic_constant * times)
bohr = const.physical_constants["Bohr radius"][0] * 1e10
atomic_time = const.physical_constants["atomic unit of time"][0]

print(f"charge number z = {charge_number}")
print(f"film potential V = {potential:.1f} V")
print(f"hop length a = {hop_length:.1f} angstrom")
print(f"barrier W = {barrier:.1f} eV")
print(f"attempt frequency nu = {attempt_frequency:.1e} 1/s")
print(f"temperature T = {temperature:.0f} K")
print(f"Omega*n0 = {volume_times_density:.2f} angstrom")
print(f"Omega*n0/a = {volume_times_density / hop_length:.3f}")
print(f"kB T = {kT:.5f} eV")
print(f"phi = zV/(kB T) = {phi:.3f}")
print(f"k0 = {k0:.4f} 1/s")
print(f"v = {v:.5f} angstrom/s")
print(f"X1 = {X1:.3f} angstrom = {X1 / bohr:.2f} bohr")
print(f"parabolic constant 4 v X1 = {parabolic_constant:.3f} angstrom^2/s")
print("  the same in atomic units = "
      f"{parabolic_constant / bohr**2 * atomic_time:.4e} bohr^2/a.u. time")
print("Columns: X (angstrom), u, backward/forward rate, t (s),")
print("  -X1 d(1/X)/d ln t, d ln X/d ln t, sqrt(4 v X1 t) (angstrom)")
for x, t, s, p, xp in zip(thicknesses, times, slopes, exponents, parabola):
    u = X1 / x
    print(f"{x:6.0f} {u:8.4f} {np.exp(-2 * u):10.3e} {t:11.4e} "
          f"{s:7.4f} {p:7.4f} {xp:9.3f}")
print(f"linearised rate 1% low at u = {u_one_percent:.4f}")
print(f"  that is at X = {X_one_percent:.1f} angstrom")
print("inverse-log line through 10 and 20 angstrom, at the time of 15:")
print(f"  X = {line_thickness:.3f} angstrom")
print(f"thick-film offset constant C = {offset_constant:.5f}")
print(f"chain test: u = {weak_u:.3f}, excess over linear current = "
      f"{weak_excess:.4e}")
print(f"current ratio on doubling X, fixed potential = {fixed_V_ratio:.5f}")
print(f"current ratio on doubling X, fixed field = {fixed_F_ratio:.5f}")
print(f"forward hops only, exponent at X = 10^4 X1: {forward_exponent:.4f}")
print(f"largest relative error, time integration = {integration_error:.1e}")
print("OK")
```

Output:

```
charge number z = 2
film potential V = 1.0 V
hop length a = 3.0 angstrom
barrier W = 1.0 eV
attempt frequency nu = 1.0e+13 1/s
temperature T = 400 K
Omega*n0 = 0.03 angstrom
Omega*n0/a = 0.010
kB T = 0.03447 eV
phi = zV/(kB T) = 58.023
k0 = 2.5151 1/s
v = 0.07545 angstrom/s
X1 = 87.034 angstrom = 164.47 bohr
parabolic constant 4 v X1 = 26.268 angstrom^2/s
  the same in atomic units = 2.2690e-15 bohr^2/a.u. time
Columns: X (angstrom), u, backward/forward rate, t (s),
  -X1 d(1/X)/d ln t, d ln X/d ln t, sqrt(4 v X1 t) (angstrom)
    10   8.7034  2.756e-08  2.0875e-03  0.8257  0.0949     0.234
    15   5.8023  9.125e-06  7.9162e-02  0.7649  0.1318     1.442
    20   4.3517  1.660e-04  5.6067e-01  0.7143  0.1641     3.838
    30   2.9011  3.021e-03  4.7842e+00  0.6332  0.2183    11.210
    50   1.7407  3.077e-02  3.5525e+01  0.5156  0.2962    30.548
   100   0.8703  1.754e-01  2.6506e+02  0.3427  0.3938    83.443
   200   0.4352  4.188e-01  1.3436e+03  0.1981  0.4552   187.862
   500   0.1741  7.060e-01  9.2509e+03  0.0850  0.4885   492.952
  1000   0.0870  8.402e-01  3.7736e+04  0.0432  0.4963   995.618
  2000   0.0435  9.166e-01  1.5188e+05  0.0217  0.4988  1997.375
linearised rate 1% low at u = 0.2458
  that is at X = 354.1 angstrom
inverse-log line through 10 and 20 angstrom, at the time of 15:
  X = 14.815 angstrom
thick-film offset constant C = -0.17026
chain test: u = 0.100, excess over linear current = 1.6675e-03
current ratio on doubling X, fixed potential = 0.49994
current ratio on doubling X, fixed field = 1.00000
forward hops only, exponent at X = 10^4 X1: 0.9991
largest relative error, time integration = 3.1e-10
OK
```
